# Appendix. The Krieger–Li–Iafrate approximation and its linear equations

## A.1 Premises and notation

Hartree atomic units are used, with lengths in bohr and energies in hartree. The system is finite and nonrelativistic, with collinear spins. Its energy $E$ is the sum of the Kohn–Sham kinetic energy, the energy in the external potential $v_{\rm ext}$, the Hartree energy and the Fock exchange energy; correlation is omitted. The exchange energy is a sum of one term for each spin, so one spin channel is treated and the spin label is suppressed.

The orbitals of this channel obey

$$
\hat h\varphi_k=\varepsilon_k\varphi_k,\qquad \hat h=-\tfrac12\nabla^2+v_s,\qquad v_s=v_{\rm ext}+v_{\rm H}+v_x, \tag{A1}
$$

where $v_{\rm H}$ is the Hartree potential of both spins and $v_x$ is the local exchange potential to be determined. The premises are as follows.

1. The $\varphi_k$ are real, orthonormal and complete. Sums over $k$ include the continuum.
2. The lowest $N$ orbitals, labelled $i,j$, hold one electron each and are separated from the empty states by a gap. They and their first-order shifts decay exponentially.
3. The density $n=\sum_i\varphi_i^2$ of the channel is positive everywhere, and each product $\varphi_i\varphi_j$ is nonzero on a region of finite volume.
4. The highest occupied orbital, labelled $H$, is nondegenerate, and $\varphi_H^2/n\to1$ as $r\to\infty$ in every direction.

The zero of energy is fixed by the convention $v_x\to0$ as $r\to\infty$.

The exchange energy of the channel is

$$
E_x=-\frac12\sum_{i,j}\int\varphi_i\varphi_jV_{ij}\,d^3r,\qquad V_{ij}(\mathbf r)=\int\frac{\varphi_i(\mathbf r')\varphi_j(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r'. \tag{A2}
$$

Each term contains four orbital factors, and these contribute equally to the functional derivative. Hence $\delta E_x/\delta\varphi_i=-2\sum_j\varphi_jV_{ij}=2\hat K\varphi_i$, with the symmetric exchange operator

$$
(\hat Kf)(\mathbf r)=-\sum_j\varphi_j(\mathbf r)\int\frac{\varphi_j(\mathbf r')f(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r'.
$$

The orbital potentials $u_i$ and their density-weighted mean, the Slater potential $v_{\rm S}$, are defined by

$$
u_i\varphi_i=\hat K\varphi_i,\qquad v_{\rm S}=\frac1n\sum_i\varphi_i^2u_i=-\frac1n\sum_{i,j}\varphi_i\varphi_jV_{ij}. \tag{A3}
$$

Below, $u_i$ occurs multiplied by $\varphi_i$, and this product is finite at the nodes of $\varphi_i$. A bar denotes an orbital average:

$$
\bar u_i=\int\varphi_i^2u_i\,d^3r,\qquad \bar v_i=\int\varphi_i^2v_x\,d^3r,\qquad \bar v_{{\rm S},i}=\int\varphi_i^2v_{\rm S}\,d^3r.
$$

Summing these averages and using (A2) and (A3) gives

$$
\sum_i\bar v_{{\rm S},i}=\int n\,v_{\rm S}\,d^3r=\sum_i\bar u_i=2E_x. \tag{A4}
$$

## A.2 The optimized effective potential

The optimized effective potential is defined by the condition that $E$ be stationary under changes of the local potential $v_s$ that generates the orbitals. Introduce the symmetric operator $\hat D=v_x-\hat K$, with matrix elements $D_{ki}=\langle\varphi_k|\hat D|\varphi_i\rangle$. Its diagonal elements are

$$
w_i\equiv D_{ii}=\bar v_i-\bar u_i. \tag{A5}
$$

By (A1), the derivative of the energy with respect to an occupied orbital is

$$
\frac{\delta E}{\delta\varphi_i}=2\left(-\tfrac12\nabla^2+v_{\rm ext}+v_{\rm H}+\hat K\right)\varphi_i=2(\varepsilon_i-\hat D)\varphi_i.
$$

The energy is a functional of the density matrix $\sum_i\varphi_i(\mathbf r)\varphi_i(\mathbf r')$, which is unchanged by orthogonal transformations among the occupied orbitals. Such transformations can therefore be left out of the variation. First-order perturbation theory gives the remaining part, the admixture of empty states, as

$$
\delta\varphi_i=\sum_{k>N}\varphi_k\,\frac{\langle\varphi_k|\delta v_s|\varphi_i\rangle}{\varepsilon_i-\varepsilon_k},
$$

and the gap keeps the denominators away from zero. Since this $\delta\varphi_i$ is orthogonal to $\varphi_i$, the term in $\varepsilon_i$ drops out of the chain rule, leaving

$$
\delta E=-2\int d^3r\;\delta v_s\sum_i\sum_{k>N}\frac{\varphi_i\varphi_kD_{ki}}{\varepsilon_i-\varepsilon_k}.
$$

Stationarity for arbitrary $\delta v_s$ requires the double sum to vanish at each point. The sum over $k$ may be extended to occupied states with $\varepsilon_k\ne\varepsilon_i$: the added terms change sign when $i$ and $k$ are interchanged, so they cancel in pairs. The condition becomes

$$
\sum_i\varphi_i\psi_i=0,\qquad \psi_i={\sum_k}'\,\varphi_k\,\frac{D_{ki}}{\varepsilon_i-\varepsilon_k}, \tag{A6}
$$

where the prime restricts the sum to $\varepsilon_k\ne\varepsilon_i$. The function $\psi_i$ is the first-order shift of $\varphi_i$ under the perturbation $\hat D$.

Within each degenerate occupied level, choose the orbitals so that $\hat D$ is diagonal. Among the elements $D_{ki}$ excluded by the prime, all then vanish except $D_{ii}=w_i$. Completeness gives $\sum_k\varphi_kD_{ki}=\hat D\varphi_i$, and subtracting the diagonal term yields the closure relation

$$
{\sum_k}'\,\varphi_kD_{ki}=(v_x-u_i-w_i)\,\varphi_i. \tag{A7}
$$

## A.3 First route: a common energy denominator

The approximation consists in replacing every denominator $\varepsilon_i-\varepsilon_k$ in (A6), for occupied and empty $k$ alike, by a single nonzero constant $-\Delta$. The sum over $k$ is then given by (A7):

$$
\psi_i\;\longrightarrow\;-\frac1\Delta\,(v_x-u_i-w_i)\,\varphi_i.
$$

In the condition $\sum_i\varphi_i\psi_i=0$ the constant $\Delta$ cancels, so that

$$
\sum_i\varphi_i^2\,(v_x-u_i-w_i)=0.
$$

Solving for $v_x$ and using (A3) gives the Krieger–Li–Iafrate (KLI) potential,

$$
\boxed{\,v_{\rm KLI}=v_{\rm S}+\sum_i\frac{\varphi_i^2}{n}\,w_i,\qquad w_i=\bar v_i-\bar u_i\,} \tag{A8}
$$

in which $\bar v_i$ is now the average of $v_{\rm KLI}$ itself. The second term comes from the diagonal element kept in (A7). Omitting that element would leave $v_x=v_{\rm S}$.

## A.4 Second route: dropping a divergence

Return to the shifts (A6) with their original denominators. Applying $\hat h-\varepsilon_i$ multiplies each term by $\varepsilon_k-\varepsilon_i$, so (A7) gives

$$
(\hat h-\varepsilon_i)\psi_i=-(v_x-u_i-w_i)\,\varphi_i. \tag{A9}
$$

Multiply by $-\varphi_i$ and eliminate $v_s$ by means of $(v_s-\varepsilon_i)\varphi_i=\tfrac12\nabla^2\varphi_i$, which is (A1). The result is

$$
\varphi_i^2(v_x-u_i-w_i)=\tfrac12\left(\varphi_i\nabla^2\psi_i-\psi_i\nabla^2\varphi_i\right)=\tfrac12\nabla\cdot\left(\varphi_i\nabla\psi_i-\psi_i\nabla\varphi_i\right).
$$

The gradient of the condition (A6) gives $\sum_i\varphi_i\nabla\psi_i=-\sum_i\psi_i\nabla\varphi_i$. The two terms under the divergence therefore become equal when summed over $i$. After division by $n$,

$$
v_x=v_{\rm S}+\sum_i\frac{\varphi_i^2}{n}\,w_i+v_{\rm div},\qquad v_{\rm div}=-\frac1n\,\nabla\cdot\sum_i\psi_i\nabla\varphi_i. \tag{A10}
$$

The optimized effective potential satisfies (A10) under the premises of Section A.1, with no further approximation. By Gauss's theorem and premise 2, the density-weighted integral of the last term vanishes:

$$
\int n\,v_{\rm div}\,d^3r=-\lim_{R\to\infty}\oint_{r=R}\sum_i\psi_i\nabla\varphi_i\cdot d\mathbf S=0.
$$

The approximation now consists in replacing $v_{\rm div}$ by its density-weighted mean, zero, and evaluating the $w_i$ with the potential that remains. This reproduces (A8), so the two routes define the same potential.

## A.5 The linear equations

Equation (A8) is implicit, because the $w_i$ contain averages of $v_{\rm KLI}$. Multiplying it by $\varphi_i^2$ and integrating gives

$$
\bar v_i=\bar v_{{\rm S},i}+\sum_jM_{ij}w_j,\qquad M_{ij}=\int\frac{\varphi_i^2\,\varphi_j^2}{n}\,d^3r. \tag{A11}
$$

Substituting $\bar v_i=w_i+\bar u_i$ leaves $N$ linear equations for $N$ numbers:

$$
\boxed{\,\sum_j(\delta_{ij}-M_{ij})\,w_j=\beta_i,\qquad \beta_i=\bar v_{{\rm S},i}-\bar u_i\,} \tag{A12}
$$

Conversely, if a solution of (A12) is used to build the potential in (A8), then (A11) shows that this potential has $\bar v_i-\bar u_i=w_i$.

**Null space.** The matrix $M$ is symmetric, and its elements are positive by premise 3. Since $\sum_j\varphi_j^2=n$ and $\varphi_i$ is normalized, each row sums to one: $\sum_jM_{ij}=1$. For any real vector $x$ it follows that

$$
\sum_{i,j}x_i(\delta_{ij}-M_{ij})x_j=\sum_{i,j}M_{ij}\,(x_i^2-x_ix_j)=\frac12\sum_{i,j}M_{ij}\,(x_i-x_j)^2. \tag{A13}
$$

This form is positive unless all $x_i$ are equal. The matrix $1-M$ is thus positive semidefinite, and its null space is spanned by $(1,\dots,1)$.

**Existence.** A linear system with a real symmetric matrix is solvable when its right-hand side is orthogonal to the null space. Here the condition is $\sum_i\beta_i=0$, which is (A4). Solutions therefore exist, and any two differ by a common constant added to all $w_i$. By (A8), that constant is added to $v_{\rm KLI}$ as well.

**Fixing the constant.** At large $r$, the multipole expansion and orthonormality give $V_{ij}=\delta_{ij}/r+O(r^{-2})$. Because $|\varphi_i\varphi_j|\le n$, (A3) then gives $v_{\rm S}=-1/r+O(r^{-2})$. By premise 4 the second term of (A8) tends to $w_H$. The convention $v_x\to0$ thus requires

$$
w_H=0,\qquad\text{that is,}\qquad \bar v_H=\bar u_H. \tag{A14}
$$

**Reduced system.** Delete the row and column $H$ from $1-M$, and call the remaining matrix $B$. Its quadratic form is (A13) with $x_H=0$, which is positive unless all $x_i$ vanish. Hence $B$ is positive definite, and the unique solution is

$$
w_i=\sum_{j\ne H}(B^{-1})_{ij}\,\beta_j\qquad(i\ne H). \tag{A15}
$$

The deleted equation holds automatically. The columns of $1-M$ sum to zero, as do the $\beta_i$, so that equation is minus the sum of the others.

Equations (A3), (A8) and (A15) construct the potential from the occupied orbitals, without eigenvalues or empty states. The arguments of this section did not use (A1), so the construction applies to any orthonormal, exponentially decaying set that satisfies premises 3 and 4. A self-consistent KLI solution is a set that also solves (A1) with $v_x=v_{\rm KLI}$.

## A.6 Shell steps in a spherical atom

Let the occupied orbitals of the channel fill complete subshells $a$, each containing $g_a=2l_a+1$ orbitals $P_a(r)Y_{l_am}/r$, with real spherical harmonics $Y_{lm}$. The addition theorem,

$$
\sum_mY_{lm}(\Omega)Y_{lm}(\Omega')=\frac{2l+1}{4\pi}\,\mathcal P_l(\cos\theta),
$$

involves the Legendre polynomial $\mathcal P_l$ of the angle $\theta$ between the two directions. Setting $\theta=0$ shows that the density is spherical. The radial density and the fraction of it carried by subshell $a$ are

$$
\rho=4\pi r^2n=\sum_ag_aP_a^2,\qquad f_a=\frac{g_aP_a^2}{\rho},\qquad \sum_af_a=1.
$$

In $\hat K$, use the addition theorem for the sum over each subshell $b$, and insert $1/|\mathbf r-\mathbf r'|=\sum_L(r_<^L/r_>^{L+1})\mathcal P_L(\cos\theta)$, where $r_<$ and $r_>$ are the smaller and larger of $r$ and $r'$. Integration against $Y_{l_am}(\Omega')$ selects the component $\mathcal P_{l_a}$ of the product $\mathcal P_L\mathcal P_{l_b}$ and returns $Y_{l_am}(\Omega)$. Thus $u_a$ is independent of $m$ and is given by

$$
P_a^2u_a=-\sum_bg_b\sum_Lc^L_{ab}\,P_aP_b\,W^L_{ab}, \tag{A16}
$$

$$
W^L_{ab}(r)=\int_0^\infty\frac{r_<^L}{r_>^{L+1}}P_a(r')P_b(r')\,dr',\qquad c^L_{ab}=\frac12\int_{-1}^1\mathcal P_{l_a}(t)\,\mathcal P_L(t)\,\mathcal P_{l_b}(t)\,dt.
$$

For $s$ and $p$ subshells the nonzero coefficients are $c^0_{ss}=1$, $c^1_{sp}=c^1_{ps}=c^0_{pp}=1/3$ and $c^2_{pp}=2/15$.

For a spherical $v_x$, the operator $\hat D$ is a multiple of the identity within each subshell. It is therefore diagonal, as Section A.2 requires, and each subshell has one constant $w_a$. Summing over $m$ in (A8) and (A12) gives

$$
v_{\rm KLI}=v_{\rm S}+v_{\rm step},\qquad v_{\rm S}=\sum_af_au_a,\qquad v_{\rm step}=\sum_af_aw_a, \tag{A17}
$$

$$
w_a-\sum_b\mathcal M_{ab}w_b=\beta_a,\qquad \mathcal M_{ab}=\int_0^\infty P_a^2f_b\,dr. \tag{A18}
$$

The rows of $\mathcal M$ sum to one, and $g_a\mathcal M_{ab}$ is symmetric. By the uniqueness shown in Section A.5, the solution of (A18) with $w_H=0$ is the solution (A15).

The potential $v_{\rm step}$ is a mean of the $w_a$ with nonnegative weights, so it lies between the smallest and the largest of them. Moreover, $v_{\rm step}-w_a=\sum_{b\ne a}f_b(w_b-w_a)$, and therefore

$$
|v_{\rm step}-w_a|\le(1-f_a)\max_b|w_b-w_a|.
$$

It follows that $v_{\rm step}$ has a plateau near $w_a$ where $f_a$ is close to one.

## A.7 Numerical illustration: a model sodium atom

The majority-spin channel of Na, $1s^22s^22p^63s^1$, has $N=6$ orbitals in the subshells $1s$, $2s$, $2p$ and $3s$, with $g_a=1,1,3,1$ and $H=3s$. Build model orbitals from the normalized radial functions

$$
\chi_\mu=A_\mu r^\mu e^{-\zeta_\mu r},\qquad A_\mu^2=\frac{(2\zeta_\mu)^{2\mu+1}}{(2\mu)!},\qquad \mu=1,2,3,
$$

with the assumed exponents $\zeta_1$ = 10.6, $\zeta_2$ = 3.4 and $\zeta_3$ = 0.8 per bohr. Take $P_{2p}=\chi_2$, and obtain $P_{1s}$, $P_{2s}$ and $P_{3s}$ by Gram–Schmidt orthonormalization of $\chi_1$, $\chi_2$ and $\chi_3$, in that order. These orbitals satisfy premise 3, and they satisfy premise 4 because $\zeta_3$ is the smallest exponent. They are held fixed, without iteration of (A1), and all the numbers below belong to this model.

Each $W^L_{ab}$ is a linear combination of the corresponding integrals for products $\chi_\mu\chi_\nu$. With $q=\mu+\nu$ and $\lambda=\zeta_\mu+\zeta_\nu$, splitting the range at $r'=r$ gives

$$
\int_0^\infty\frac{r_<^L}{r_>^{L+1}}\chi_\mu\chi_\nu\,dr'=A_\mu A_\nu\left[\frac{\gamma(q+L+1,\lambda r)}{\lambda^{q+L+1}\,r^{L+1}}+\frac{r^L\,\Gamma(q-L,\lambda r)}{\lambda^{q-L}}\right],
$$

where $\gamma$ and $\Gamma$ are the lower and upper incomplete gamma functions. Quadrature out to 25 bohr then gives the coefficients of (A18), with $\bar u_a$ and $\beta_a$ in hartree:

| $a$ | $\bar u_a$ | $\beta_a$ | $\mathcal M_{a,1s}$ | $\mathcal M_{a,2s}$ | $\mathcal M_{a,2p}$ | $\mathcal M_{a,3s}$ |
|---|---|---|---|---|---|---|
| $1s$ | -6.8925 | 0.33129 | 0.83110 | 0.03945 | 0.12905 | 0.00040 |
| $2s$ | -2.0921 | 0.11207 | 0.03945 | 0.24221 | 0.70925 | 0.00909 |
| $2p$ | -1.7807 | -0.14209 | 0.04302 | 0.23642 | 0.71201 | 0.00856 |
| $3s$ | -0.2134 | -0.01710 | 0.00040 | 0.00909 | 0.02567 | 0.96484 |

These values obey $\sum_ag_a\beta_a=0$, and (A4) gives $E_x$ = -7.270 hartree for this channel. Solving the first three equations of (A18) with $w_{3s}=0$ yields

$w_{1s}$ = 2.418 hartree, $w_{2s}$ = 0.647 hartree, $w_{2p}$ = 0.399 hartree.

All three constants are positive, so $v_{\rm KLI}$ lies above $v_{\rm S}$ at every finite radius. The unused $3s$ equation provides a check. The $3s$ average of the Slater potential is -0.2305 hartree and that of $v_{\rm step}$ is 0.0171 hartree. Their sum, -0.2134 hartree, equals $\bar u_{3s}$, as (A14) demands.

Equation (A17) gives the following radial dependence, with $r$ in bohr and the potentials in hartree:

| $r$ | $f_{1s}$ | $f_{2s}+f_{2p}$ | $f_{3s}$ | $v_{\rm S}$ | $v_{\rm step}$ | $v_{\rm KLI}$ |
|---|---|---|---|---|---|---|
| 0.05 | 0.939 | 0.060 | 0.001 | -9.579 | 2.310 | -7.269 |
| 0.1 | 0.947 | 0.053 | 0 | -7.624 | 2.319 | -5.305 |
| 0.25 | 0.512 | 0.488 | 0 | -3.310 | 1.442 | -1.868 |
| 0.6 | 0.001 | 0.997 | 0.002 | -2.073 | 0.464 | -1.609 |
| 1.2 | 0 | 0.997 | 0.003 | -1.156 | 0.463 | -0.692 |
| 2 | 0 | 0.350 | 0.650 | -0.390 | 0.163 | -0.227 |
| 3 | 0 | 0.001 | 0.999 | -0.243 | 0.001 | -0.242 |
| 8 | 0 | 0 | 1.000 | -0.125 | 0 | -0.125 |

At 0.05 and 0.1 bohr the $1s$ orbital carries more than nine-tenths of the density, and $v_{\rm step}$ lies within a tenth of $w_{1s}$. At 0.6 and 1.2 bohr the second shell dominates, and $v_{\rm step}$ lies within 5 percent of the shell mean $(w_{2s}+3w_{2p})/4$ = 0.461 hartree. The radii 0.25 and 2 bohr, where adjacent shells share the density, lie on the two descents between the plateaus.

The inner step, measured from 0.1 to 0.6 bohr, has a height of 1.855 hartree. The outer step, from 1.2 to 8 bohr, has a height of 0.463 hartree. Beyond it $v_{\rm step}$ decays exponentially to $w_{3s}=0$ and the potential approaches $-1/r$, with $r\,v_{\rm KLI}$ = -0.997 at 8 bohr.